Transport and quantum lifetimes for remote ionised donors behind a spacer

**Question**

I am trying to understand scattering in a modulation-doped GaAs/AlGaAs heterostructure. The ionised donors lie in a plane a distance d from the two-dimensional electron gas. I have read that the transport lifetime τt and the quantum lifetime τq then differ greatly, that τt/τq grows "roughly as (kF d)²", and that it exceeds ten in high-mobility samples.

I can write down the golden rule, but I am stuck on three points. What is the numerical factor in front of (kF d)²? Does screening change the power law? And does a high mobility by itself guarantee a ratio above ten? I would like both lifetimes with their prefactors, and numbers for a 40 nm spacer.

**Answer**

The factor is 4 for a large spacer, screening changes the approach to the power law but not the limit, and high mobility alone guarantees nothing. All three follow from one angular integral.

**The model and the screened potential**

Take an ideally thin, degenerate electron gas at z = 0, with one subband, one valley and two spin states. Its sheet density is n, its mass m, and kF = √(2πn). The donors have sheet density n_i, sit at random, uncorrelated positions in the plane z = d, and share one permittivity ε with the gas.

For one donor, Fourier transform the electrostatic potential φ in the plane. Poisson's equation becomes

φ″ − q²φ = −(e/ε) δ(z − d).

The decaying solution is A exp(−q|z − d|). Its slope jumps by −2qA at the donor, and this must equal −e/ε, so A = e/(2εq). At the gas the bare potential is therefore

φ₀ = e exp(−qd)/(2εq).

The gas responds. In the Thomas–Fermi approximation its density rises by D e φ, where D = m/(πħ²) is the density of states with both spins. The induced sheet charge −e²Dφ produces its own potential at z = 0:

φ = φ₀ − e²Dφ/(2εq).

Define qTF = e²D/(2ε) = me²/(2πεħ²). Then φ = φ₀ q/(q + qTF), and the magnitude of the electron's potential energy is

U(q) = e² exp(−qd)/[2ε(q + qTF)] = (πħ²/m) [qTF/(q + qTF)] exp(−qd).

The second form uses e²/(2ε qTF) = 1/D. The attraction has a minus sign, which disappears on squaring. For q ≪ qTF the prefactor is πħ²/m: neither the electron charge nor ε is left in it. The spacer factor suppresses momentum transfers larger than about 1/d.

**The quantum lifetime**

In a sample of area S, the matrix element between plane waves is U(q)/S times a sum of phase factors, one per donor. For random positions the cross terms average to zero when q ≠ 0, so the mean squared matrix element is n_i U²/S. The golden rule, in the Born approximation, gives

1/τq = (2π/ħ) n_i ∫ d²k′/(2π)² U(q)² δ(E − E′).

The radial integral is ∫ k′ dk′ δ(E − E′) = m/ħ². The angles θ and −θ contribute equally, so

1/τq = [n_i m/(πħ³)] ∫₀^π U(q)² dθ, with q = 2kF sin(θ/2).

Inserting the second form of U, the constants combine as m/(πħ³) × π²ħ⁴/m² = πħ/m:

1/τq = (πħ n_i/m) ∫₀^π w(q) dθ, w(q) = [qTF/(q + qTF)]² exp(−2qd).

**The transport lifetime**

In an electric field E along x, the steady linear Boltzmann equation for the change g(θ) of the occupation is

−eE vF cosθ f₀′ = −∫ W(α) [g(θ) − g(θ + α)] dα,

where f₀′ is the energy derivative of the Fermi function and W is the rate per unit angle. Try g = C cosθ. Since cos(θ + α) = cosθ cosα − sinθ sinα and W is even, the sine term integrates to zero. The right side becomes −g/τt, with

1/τt = ∫ W(α)(1 − cosα) dα = (πħ n_i/m) ∫₀^π w(q)(1 − cosθ) dθ.

Then g = eEτt vF cosθ f₀′, which is a Fermi circle displaced by −eEτt/ħ. The drift speed is eEτt/m, so the mobility is μ = eτt/m.

Dividing the two rates gives

τq/τt = ⟨1 − cosθ⟩,

the mean of 1 − cosθ per collision. A large lifetime ratio therefore means that the typical collision hardly turns the electron.

**Large spacer: both rates in closed form**

Write K = kF d and s = qTF d, and let both be large. The important q are then small compared with kF and qTF, so dθ ≈ dq/kF and the screening factor tends to 1. The angular weight is

1 − cosθ = 2 sin²(θ/2) = q²/(2kF²),

which holds at any angle. With x = qd, the upper limit can be sent to infinity because the integrand has decayed:

∫ w dθ ≈ (1/K) ∫₀^∞ exp(−2x) dx = 1/(2K),

∫ w(1 − cosθ) dθ ≈ (1/2K³) ∫₀^∞ x² exp(−2x) dx = 1/(8K³).

Hence, to leading order,

1/τq = πħ n_i/(2m kF d),

1/τt = πħ n_i/[8m (kF d)³],

μ = 8e (kF d)³/(πħ n_i),

τt/τq = 4(kF d)².

The quantum rate falls as 1/d because the allowed range of angles shrinks as 1/d. The transport rate has two further powers because each collision carries a weight θ²/2. The donor density cancels in the ratio.

**What finite screening does**

Keep the next terms. From dq = kF cos(θ/2) dθ,

dθ = (dq/kF)/√(1 − q²/4kF²) ≈ (dq/kF)[1 + x²/(8K²)],

and the screening factor is

(1 + x/s)⁻² ≈ 1 − 2x/s + 3x²/s².

Under the weight exp(−2x) the means are ⟨x⟩ = 1/2 and ⟨x²⟩ = 1/2. Under x² exp(−2x) they are 3/2 and 3. The two integrals are thus multiplied by

Cq = 1 − 1/s + 3/(2s²) + 1/(16K²),

Ct = 1 − 3/s + 9/s² + 3/(8K²).

To this order 1/Ct = 1 + 3/s − 3/(8K²), because the two contributions in 1/s², −9 from Ct itself and +9 from the square of 3/s, cancel. Multiplying by Cq,

Cq/Ct = 1 + 2/s + (3/2 − 3)/s² + (1/16 − 3/8)/K².

The last bracket is −5/16, and therefore

τt/τq ≈ 4(kF d)² [1 + 2/s − 3/(2s²)] − 5/4.

At fixed density, the first correction adds a term linear in d. That term pulls the local power of d below 2, while the −5/4 pushes it above. At the density used below the linear term wins. At low density and moderate kF d it need not: n = 10¹⁰ cm⁻² and d = 100 nm give a power of 2.05. In either case the power approaches 2 as the spacer widens, eventually from below.

**When must the ratio exceed ten?**

There is a lower bound within this model. Start from perfect screening, qTF → ∞, where the angular weight is exp(−2qd). Finite qTF multiplies it by a factor h that decreases with q, while f = 1 − cosθ increases with q. For any pair of angles, (f₁ − f₂)(h₁ − h₂) ≤ 0. Averaging over pairs gives ⟨fh⟩ ≤ ⟨f⟩⟨h⟩, so ⟨fh⟩/⟨h⟩ ≤ ⟨f⟩. Finite screening thus lowers the mean of 1 − cosθ and raises the lifetime ratio.

The same inequality shows that the perfect-screening ratio rises with K, since raising K also multiplies the weight by a decreasing function of q. That ratio reaches 10 at K = 1.70. A value kF d above 1.70 is therefore sufficient for a ratio above ten, whatever the value of qTF. It is not necessary: at the density used below, 11.5 nm is enough, which is kF d ≈ 1.3.

Two opposite limits help to place this. With perfect screening and d = 0, scattering is isotropic, ⟨1 − cosθ⟩ = 1, and the lifetimes are equal. With no screening, U² varies as 1/q² at small q. The integral for 1/τq then diverges while that for 1/τt stays finite, so the Born ratio has no finite value.

**The same rates from paths in real space**

The prefactors can be obtained without the golden rule. Let an electron move along x, passing a donor at lateral distance b. Integrating the potential along x selects Fourier components with qx = 0. In the strong-screening limit,

∫ V dx = (πħ²/m)(1/π) ∫₀^∞ exp(−qd) cos(qb) dq = (ħ²/m) d/(d² + b²).

Dividing by ħvF, with vF = ħkF/m, gives the size of the phase shift:

φ(b) = d/[kF(d² + b²)].

Averaging exp(iφ) over random donors met at rate n_i vF db makes the squared mean amplitude decay at the rate 2n_i vF ∫(1 − cosφ) db ≈ n_i vF ∫φ² db for small φ. Using ∫ db/(d² + b²)² = π/(2d³),

1/τq = n_i (ħkF/m) π/(2kF² d) = πħ n_i/(2m kF d).

The lateral momentum gained is ħ dφ/db, so the deflection has size δ = |dφ/db|/kF = 2|b|d/[kF²(d² + b²)²]. Each passage reduces the mean forward direction by δ²/2. With ∫ b² db/(d² + b²)⁴ = π/(16d⁵),

1/τt = n_i vF ∫ (δ²/2) db = n_i vF π/(8kF⁴ d³) = πħ n_i/[8m (kF d)³].

Both prefactors agree. With finite screening kept, a numerical version of this calculation at d = 400 nm and the example's other parameters agrees with the golden-rule integrals to within one part in a thousand for each rate.

**Is the Born approximation safe?**

One donor produces a phase of at most 1/(kF d) in the strong-screening limit, which is small. But many donors act together. The quantum mean free path is

vF τq = (ħkF/m) × 2m kF d/(πħ n_i) = 2kF² d/(π n_i) = 4d n/n_i.

The potential varies over a length of order d, and treating collisions as independent requires vF τq ≫ d. With n_i = n this path is only about four spacers, so the condition is poorly met. In the strong-screening limit the potential at two points a distance x apart is correlated as (x² + 4d²)^(−3/2). Integrating this twice along a straight path of length L gives the decay exponent [√(L² + 4d²) − 2d]/(vF τq) instead of L/(vF τq). At L = vF τq = 4d it is 0.62, not 1. The decay approaches the rate 1/τq only over longer paths. The transport mean free path is longer by the factor τt/τq, so the transport lifetime is the safer quantity.

**Numbers for a 40 nm spacer**

I use rough GaAs values: m = 0.067 free-electron masses and relative permittivity 12.9. Take n = n_i = 2.0 × 10¹¹ cm⁻² and a temperature of 1.5 K. Then kF = 0.1121 nm⁻¹ and qTF = 0.1963 nm⁻¹, so

K = 0.1121 × 40 = 4.48, s = 0.1963 × 40 = 7.85.

The leading term is 4K² = 80.4. The expansion gives

80.4 × (1 + 0.255 − 0.024) − 1.25 ≈ 97.7,

and the full angular integrals give 98.1. The lifetimes are τq = 0.92 ps and τt = 90.6 ps. Solving the Boltzmann equation directly on a ring of angles also gives 90.6 ps. The mean of 1 − cosθ is 1/98, equivalent to an rms angle of about √(2/98) rad, or 8°. Half of the collisions turn the electron by less than about 4°.

The mobility is 2.4 × 10⁶ cm²/Vs (240 m²/Vs). The large-spacer formula gives 1.74 × 10⁶ cm²/Vs. The derived factor 1 + 3/s − 3/(8K²) = 1.36 accounts for the difference: finite screening weakens the larger-angle collisions that limit the mobility.

At fixed density, the ratio is 8.0, 27.5, 98.1 and 360 for spacers of 10, 20, 40 and 80 nm. Doubling d from 40 to 80 nm multiplies it by 3.7, not 4. The local exponent in d at 40 nm is 1.85. Differentiating the expansion explains this number: its constant terms drop out, leaving 8K²(1 + 1/s)/(τt/τq), which is 1.85 with the full ratio 98.1 in the denominator. At fixed d the exponent in kF is 2.03, slightly above 2 because of the −5/4.

If instead the potential drop across the spacer, end/ε, is held fixed, then n varies as 1/d. In that case kF² d² varies as d, and the leading ratio grows linearly with the spacer.

**How this compares with a real heterostructure**

The chosen density, spacer and mobility lie in the range of good modulation-doped GaAs at low temperature. The real ionised-donor density can exceed n because the surface also takes charge. In this model that shortens both lifetimes by the same factor and leaves the remote-donor ratio unchanged. Other assumptions matter more, and their estimated effects for the same numbers are as follows.

- Finite thickness: a variational Fang–Howard state puts the electrons on average 13.8 nm beyond the interface. If d is measured to the interface, the ratio becomes about 130.
- Exchange in the screening: a Hubbard local-field correction lowers the ratio to about 84.
- Donor correlations: if charge can hop among donors before freezing in, the ionised donors end up avoiding one another. A linear-response estimate with a rough freezing temperature of 100 K gives τq = 9 ps, a mobility of 1.3 × 10⁷ cm²/Vs and a ratio of about 56. The Coulomb and thermal energies of the donors are then about equal, so linear response gives a size and no more. The estimate also assumes that only a small fraction of the donors is ionised. When most are ionised, the charge has less freedom to rearrange and both lifetimes are shorter.
- Background impurities: a rough density of 10¹⁴ cm⁻³, spread over 200 nm on each side of the gas, has a ratio of only 6.7 on its own. Some of these impurities lie close to the gas and scatter through large angles. The ratio depends on the assumed thickness: a thicker layer adds distant impurities, which shorten τq but hardly change τt, so the ratio rises while the mobility stays almost the same. It grows logarithmically, to 9.4 for 1 µm on each side, and passes ten near 1.5 µm. These values are for an ideally thin gas. With the Fang–Howard thickness, the 200 nm layer gives a ratio of about 6.0 and a mobility of about 6.4 × 10⁶ cm²/Vs.

Rates add, not ratios. Random remote donors plus this background give about 79. Correlated donors plus the background give about 27. In that last case the background limits the mobility more than the donors do: 9 × 10⁶ against 13 × 10⁶ cm²/Vs when each acts alone.

This answers your third question. A ratio above ten survives in each combined case here, but it is a consequence of remote scattering, not of high mobility. If the remote donors were made ineffective at fixed density, the mobility would rise to the background value of 9 × 10⁶ cm²/Vs while the ratio fell to 6.7, for the background layer assumed here.

Some further estimates concern the assumptions of a nearly uniform, degenerate gas and of negligible phonon scattering. The rms donor potential is 0.71 meV, a tenth of the 7.15 meV Fermi energy, and kB T is about 2% of that energy. For deformation-potential phonons, equipartition would add about 5% to the donor transport rate. This is an overestimate: a phonon of wavenumber 2kF has an energy equivalent to 8.9 K, well above 1.5 K, so the phonons that turn electrons through large angles are mostly frozen out. Piezoelectric phonons are not included. The remaining values are in the numerical output below.

Computed values

```
mass 0.067 m_e, relative permittivity 12.9
n = 2.00e+11 cm^-2, n_i = 2.00e+11 cm^-2
spacer d = 40 nm, temperature = 1.5 K
kF = 0.1121 nm^-1, qTF = 0.1963 nm^-1
Fermi energy = 7.15 meV, vF = 1.937e+05 m/s
kF d = 4.484, s = qTF d = 7.852
tau_q = 0.923 ps
tau_t = 90.6 ps
tau_t from Boltzmann solution = 90.6 ps
mobility, remote donors = 2.378e+06 cm2/Vs
mobility, large-spacer formula = 1.744e+06 cm2/Vs
ratio tau_t/tau_q = 98.11
rms angle measure sqrt(2/ratio) = 8.18 deg
d (nm) | kF d | 4(kF d)^2 | expansion | full ratio
10 | 1.121 | 5.03 | 6.94 | 7.98
20 | 2.242 | 20.11 | 27.14 | 27.47
40 | 4.484 | 80.42 | 97.70 | 98.11
80 | 8.968 | 321.70 | 359.46 | 359.74
local exponent in d at fixed n = 1.847
local exponent in kF at fixed d = 2.029
kF d for ratio 10, perfect screening = 1.696
spacer for ratio 10, example density = 11.46 nm
largest phase scale 1/(kF d) = 0.223 rad
quantum mean free path = 179 nm
quantum mean free path / d = 4.47
rms potential = 0.713 meV, over EF = 0.100
Fang-Howard mean depth 3/b = 13.84 nm
case: tau_q (ps) | mobility (cm2/Vs) | ratio
finite thickness: 1.045 | 3.581e+06 | 130.51
local field: 0.839 | 1.844e+06 | 83.68
correlated donors: 8.995 | 1.315e+07 | 55.71
background only: 51.637 | 9.080e+06 | 6.70
random donors + background: 0.907 | 1.885e+06 | 79.13
correlated donors + background: 7.660 | 5.372e+06 | 26.71
donor freezing temperature = 100 K (rough)
donor coupling (Coulomb/thermal energy) = 1.03
background density = 1.0e+14 cm^-3 (rough)
background half-slab = 200 nm
kB T / EF = 0.0181
phonon inputs: 8 eV, 5300 kg/m3, 5200 m/s
Bloch-Grueneisen temperature = 8.90 K
deformation phonon rate / donor rate = 0.0455
```
